# The least work of bond rupture in a low-k dielectric: test program

```python
"""
Result under test: a crack that severs N bonds per unit area, each of well
depth D, needs the work Gamma0 = N*D per unit crack area if nothing is
dissipated, no new bonds form and the surroundings give no chemical help.
For N = 5e14 per cm2 and D = 4.5 eV this is 3.6 J/m2 (both faces together).

Symbols: x bond stretch, V(x) bond energy, a Morse range parameter,
T tension of a thought membrane lifted off a row of bonds, s position along it,
m number of harmonic links in series with the breaking bond,
k stiffness of that chain, Q energy turned into heat when the bond snaps.
Working units are eV and nm; the vibrational problem uses atomic units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

EV = const.e
J_PER_M2 = EV / 1e-18            # one eV/nm2 in J/m2
GPA = EV / 1e-27 / 1e9           # one eV/nm3 in GPa
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9

# Inputs: round model values, rough regime of a siloxane network
bonds_per_cm2 = 5e14
D = 4.5                          # eV
a = 20.0                         # 1/nm
bond_length = 0.16               # nm
temperature = 400.0              # K
N = bonds_per_cm2 / 1e14         # 1/nm2

# Main result, and the same number through atomic units
gamma0 = N * D
gamma0_SI = gamma0 * J_PER_M2
gamma0_au = (N * BOHR_NM**2) * (D / HARTREE_EV)
hartree_J = const.physical_constants["Hartree energy"][0]
bohr_m = const.physical_constants["Bohr radius"][0]
assert abs(gamma0_au * hartree_J / bohr_m**2 / gamma0_SI - 1) < 1e-8
assert abs(gamma0_SI - 3.6) < 0.05

# Counting: random bonds cut by a plane, against n*l/2
rng = np.random.default_rng(7)
samples = 1_000_000
vectors = rng.normal(size=(samples, 3))
cosines = vectors[:, 2] / np.linalg.norm(vectors, axis=1)
slab = 2 * bond_length
centres = rng.uniform(-slab / 2, slab / 2, samples)
lower_end = centres - bond_length * cosines / 2
upper_end = centres + bond_length * cosines / 2
cut_fraction = np.mean(lower_end * upper_end < 0)
n_volume = 2 * N / bond_length
N_counted = n_volume * slab * cut_fraction
assert abs(N_counted / N - 1) < 0.01      # sampling error is about 0.2 %
silica_density = 2.2                      # g/cm3, rough
silica_molar_mass = 28.086 + 2 * 15.999   # g/mol
n_silica = 4 * silica_density / silica_molar_mass * const.N_A / 1e21
N_silica = n_silica * bond_length / 2


# Two different force laws with the same well depth
def morse(x):
    return D * (1 - np.exp(-a * x))**2


def morse_force(x):
    return 2 * D * a * (np.exp(-a * x) - np.exp(-2 * a * x))


b = 30.0                                  # 1/nm, range of second law


def second_force(x):
    return D * b**2 * x * np.exp(-b * x)


work_morse = quad(morse_force, 0, 2, epsabs=1e-10, limit=200)[0]
work_second = quad(second_force, 0, 2, epsabs=1e-10, limit=200)[0]
assert abs(work_morse - D) < 1e-6 and abs(work_second - D) < 1e-6

# Peak force and its position, from a scan of the force
scan = np.linspace(0, 0.2, 200001)
forces = morse_force(scan)
peak_force = D * a / 2
peak_stretch = np.log(2) / a
assert abs(forces.max() / peak_force - 1) < 1e-6
assert abs(scan[forces.argmax()] - peak_stretch) < 1e-5
peak_traction = N * peak_force * GPA
second_traction = N * second_force(scan).max() * GPA
assert abs(second_traction / peak_traction - 1) > 0.05


# Bonds opening in sequence under a membrane: solve T u'' = N V'(u)
def membrane_release(force, curvature, tension):
    start = 1e-5
    slope = start * np.sqrt(N * curvature / tension)
    solution = solve_ivp(lambda s, y: [y[1], N * force(y[0]) / tension],
                         (0, 70), [start, slope], method="DOP853",
                         rtol=1e-10, atol=1e-13)
    assert solution.success and solution.y[0, -1] > 1.0
    return tension * solution.y[1, -1]**2 / 2


releases = []
for tension in (4500.0, 45000.0):
    releases.append(membrane_release(morse_force, 2 * D * a**2, tension))
    releases.append(membrane_release(second_force, D * b**2, tension))
assert np.allclose(releases, gamma0, rtol=1e-3)


# Release rate of the membrane from its extra length at fixed lift
def membrane_energy(length, lift=3.0, tension=45000.0):
    return tension * (np.hypot(length, lift) - length)


rate = -(membrane_energy(100.01) - membrane_energy(99.99)) / 0.02
assert abs(rate / (45000.0 * 0.03**2 / 2) - 1) < 1e-3


# Slow pulling of the bond through a chain of m harmonic links;
# thermal hops over the barrier, which can cut the loss, are left out
link_stiffness = 2 * D * a**2
x_grid = np.linspace(0, 1.1, 550001)
f_grid = morse_force(x_grid)


def simulated_work(m):
    """Grip work when the bond follows its local minimum and may snap."""
    grip_of_x = x_grid + f_grid * m / link_stiffness
    reached = np.maximum.accumulate(grip_of_x)
    grip = np.linspace(0, 1.0, 500001)
    index = np.searchsorted(reached, grip)
    return trapezoid(f_grid[index], grip)


def snap_loss(m):
    """Energy drop at the instability, from the stationary points."""
    if m <= 8:
        return 0.0, 0.0, 0.0
    k = link_stiffness / m
    root = np.sqrt(1 - 8 / m)
    x_before = -np.log((1 + root) / 4) / a
    x_barrier = -np.log((1 - root) / 4) / a
    grip = x_before + morse_force(x_before) / k
    x_after = brentq(lambda x: morse_force(x) - k * (grip - x),
                     x_barrier, grip)
    before = morse(x_before) + k * (grip - x_before)**2 / 2
    after = morse(x_after) + k * (grip - x_after)**2 / 2
    return before - after, x_before, x_after


work_short = simulated_work(4)
work_long = simulated_work(20)
loss_long, x_before, x_after = snap_loss(20)
assert abs(work_short - D) < 2e-3
assert loss_long > 0
assert abs(work_long - (D + loss_long)) < 2e-3
for m, snaps in ((7.9, False), (8.1, True)):
    grip_curve = x_grid + f_grid * m / link_stiffness
    assert (np.diff(grip_curve).min() < 0) == snaps

stored_harmonic = peak_force**2 / (2 * link_stiffness)
stored_morse = morse(peak_stretch)
assert abs(stored_harmonic - D / 16) < 1e-10
assert abs(stored_morse - D / 4) < 1e-10

# Zero-point energy of the Morse bond, in atomic units
mass_Si, mass_O = 28.086, 15.999
mu = mass_Si * mass_O / (mass_Si + mass_O) * const.atomic_mass / const.m_e
D_au, a_au = D / HARTREE_EV, a * BOHR_NM
omega = a_au * np.sqrt(2 * D_au / mu)
zero_point = (omega / 2 - omega**2 / (16 * D_au)) * HARTREE_EV
r = np.linspace(-0.8, 1.2, 3001)
step = r[1] - r[0]
diagonal = 1 / (mu * step**2) + D_au * (1 - np.exp(-a_au * r))**2
off = np.full(r.size - 1, -1 / (2 * mu * step**2))
lowest = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                          select="i", select_range=(0, 0))[0] * HARTREE_EV
assert abs(lowest / zero_point - 1) < 1e-3
kT = const.k * temperature / EV

# Dispersion attraction of two half-spaces, from the sum over pairs
hamaker, contact = 0.4, 0.165             # eV, nm; assumed for sizing


def ring_sum(z):
    return quad(lambda q: 2 * np.pi * q / (q * q + z * z)**3, 0, np.inf)[0]


pair_sum = quad(lambda z: (z - 1) * ring_sum(z), 1, np.inf)[0]
dispersion = hamaker / (12 * np.pi * contact**2)
assert abs(hamaker / np.pi**2 * pair_sum / contact**2 / dispersion - 1) < 1e-4

# Remaining neglected effects, with assumed sizes
facet_angle = 30.0                        # degrees
rebonded = 0.20                           # fraction of broken bonds
wet_energy = 0.3                          # eV left per site with water
facet_change = gamma0_SI * (1 / np.cos(np.radians(facet_angle)) - 1)
rebond_change = -gamma0_SI * rebonded
wet_floor = N * wet_energy * J_PER_M2
wet_change = wet_floor - gamma0_SI
zero_point_change = -N * zero_point * J_PER_M2
thermal_size = N * kT * J_PER_M2
dispersion_change = dispersion * J_PER_M2
others = [facet_change, rebond_change, zero_point_change,
          thermal_size, dispersion_change]
assert abs(wet_change) > max(abs(value) for value in others)

print("INPUTS")
print(f"bonds broken per area            {bonds_per_cm2:.1e} 1/cm2")
print(f"same, per nm2                    {N:.2f} 1/nm2")
print(f"energy per bond D                {D:.2f} eV")
print(f"Morse range parameter a          {a:.1f} 1/nm")
print(f"bond length                      {bond_length:.2f} nm")
print(f"temperature of use               {temperature:.0f} K")
print("MAIN RESULT")
print(f"one eV/nm2 equals                {J_PER_M2:.4f} J/m2")
print(f"work per crack area              {gamma0:.2f} eV/nm2")
print(f"work per crack area              {gamma0_SI:.3f} J/m2")
print(f"share of each face               {gamma0_SI/2:.3f} J/m2")
print("COUNTING")
print(f"bond volume density needed       {n_volume:.1f} 1/nm3")
print(f"plane count, random bonds        {N_counted:.3f} 1/nm2")
print(f"silica mass density (rough)      {silica_density:.1f} g/cm3")
print(f"silica bond volume density       {n_silica:.1f} 1/nm3")
print(f"silica plane count               {N_silica:.2f} 1/nm2")
print(f"film count / silica count        {N/N_silica:.2f}")
print("FORCE LAW AND CRACK TIP, BONDS ALONG THE PULL")
print(f"work integral, Morse             {work_morse:.5f} eV")
print(f"second law range parameter       {b:.1f} 1/nm")
print(f"work integral, second law        {work_second:.5f} eV")
print(f"peak force per bond              {peak_force:.2f} eV/nm")
print(f"stretch at peak force            {peak_stretch:.4f} nm")
print(f"peak traction, Morse             {peak_traction:.1f} GPa")
print(f"peak traction, second law        {second_traction:.1f} GPa")
print(f"membrane release, lowest         {min(releases):.4f} eV/nm2")
print(f"membrane release, highest        {max(releases):.4f} eV/nm2")
print("DISSIPATION BY SNAPPING, NO THERMAL HOPS")
print(f"stiffness of one link            {link_stiffness:.0f} eV/nm2")
print(f"least stiffness, no snap         {D*a**2/4:.0f} eV/nm2")
print(f"chain stiffness, 4 links         {link_stiffness/4:.0f} eV/nm2")
print(f"chain stiffness, 20 links        {link_stiffness/20:.0f} eV/nm2")
print(f"grip work, 4 links               {work_short:.3f} eV")
print(f"grip work, 20 links              {work_long:.3f} eV")
print(f"heat Q from energy drop          {loss_long:.3f} eV")
print(f"bond stretch before snap         {x_before:.4f} nm")
print(f"bond stretch after snap          {x_after:.4f} nm")
print(f"work per area, 20 links          {N*work_long*J_PER_M2:.2f} J/m2")
print(f"stored per harmonic link         {stored_harmonic:.3f} eV")
print(f"stored per Morse link            {stored_morse:.3f} eV")
print("NEGLECTED EFFECTS")
print(f"zero-point energy per bond       {zero_point:.4f} eV")
print(f"zero-point change                {zero_point_change:+.3f} J/m2")
print(f"kT at temperature of use         {kT:.4f} eV")
print(f"size of one kT per bond          {thermal_size:.3f} J/m2")
print(f"assumed Hamaker constant         {hamaker:.2f} eV")
print(f"assumed contact distance         {contact:.3f} nm")
print(f"dispersion change                {dispersion_change:+.3f} J/m2")
print(f"assumed facet angle              {facet_angle:.0f} degrees")
print(f"facet change                     {facet_change:+.2f} J/m2")
print(f"assumed rebonded fraction        {rebonded:.2f}")
print(f"rebonding change                 {rebond_change:+.2f} J/m2")
print(f"assumed net energy with water    {wet_energy:.2f} eV")
print(f"floor with water                 {wet_floor:.2f} J/m2")
print(f"water change                     {wet_change:+.2f} J/m2")
print("every check passed")
```

Printed output:

```
INPUTS
bonds broken per area            5.0e+14 1/cm2
same, per nm2                    5.00 1/nm2
energy per bond D                4.50 eV
Morse range parameter a          20.0 1/nm
bond length                      0.16 nm
temperature of use               400 K
MAIN RESULT
one eV/nm2 equals                0.1602 J/m2
work per crack area              22.50 eV/nm2
work per crack area              3.605 J/m2
share of each face               1.802 J/m2
COUNTING
bond volume density needed       62.5 1/nm3
plane count, random bonds        4.995 1/nm2
silica mass density (rough)      2.2 g/cm3
silica bond volume density       88.2 1/nm3
silica plane count               7.06 1/nm2
film count / silica count        0.71
FORCE LAW AND CRACK TIP, BONDS ALONG THE PULL
work integral, Morse             4.50000 eV
second law range parameter       30.0 1/nm
work integral, second law        4.50000 eV
peak force per bond              45.00 eV/nm
stretch at peak force            0.0347 nm
peak traction, Morse             36.0 GPa
peak traction, second law        39.8 GPa
membrane release, lowest         22.5000 eV/nm2
membrane release, highest        22.5000 eV/nm2
DISSIPATION BY SNAPPING, NO THERMAL HOPS
stiffness of one link            3600 eV/nm2
least stiffness, no snap         450 eV/nm2
chain stiffness, 4 links         900 eV/nm2
chain stiffness, 20 links        180 eV/nm2
grip work, 4 links               4.500 eV
grip work, 20 links              6.906 eV
heat Q from energy drop          2.405 eV
bond stretch before snap         0.0406 nm
bond stretch after snap          0.2841 nm
work per area, 20 links          5.53 J/m2
stored per harmonic link         0.281 eV
stored per Morse link            1.125 eV
NEGLECTED EFFECTS
zero-point energy per bond       0.0605 eV
zero-point change                -0.049 J/m2
kT at temperature of use         0.0345 eV
size of one kT per bond          0.028 J/m2
assumed Hamaker constant         0.40 eV
assumed contact distance         0.165 nm
dispersion change                +0.062 J/m2
assumed facet angle              30 degrees
facet change                     +0.56 J/m2
assumed rebonded fraction        0.20
rebonding change                 -0.72 J/m2
assumed net energy with water    0.30 eV
floor with water                 0.24 J/m2
water change                     -3.36 J/m2
every check passed
```
